# Four plane waves at the corner of a square lattice

## Problem

An electron of mass $m$ moves in two dimensions in a weak potential of period $a$ with the symmetry of the square,

$$V(\mathbf r)=2V_{10}\left[\cos\frac{2\pi x}{a}+\cos\frac{2\pi y}{a}\right]+4V_{11}\cos\frac{2\pi x}{a}\cos\frac{2\pi y}{a},$$

with real $V_{10}$, $V_{11}$ and zero mean. Let $\kappa=\pi/a$. At the zone corner M, $\mathbf k=\kappa(1,1)$, four plane waves have the same kinetic energy. Keep these four waves.

(a) Find the four levels at M.

(b) Find how any degenerate level splits at $\mathbf k=\kappa(1,1)+\mathbf q$ for small $\mathbf q$, and state when the result holds.

(c) In which sense do the bands curve?

(d) Evaluate the result for a GaAs electron gas with $a=50$ nm, $m=0.067\,m_e$, $V_{10}=-0.6$ meV and $V_{11}=-0.2$ meV, and judge what the model leaves out.

## Hints

1. The four wave vectors at M are $\kappa(\pm1,\pm1)$. Write each cosine as exponentials to see which coefficient joins which pair.
2. A rotation by 90° permutes the corners cyclically. Try vectors whose components are all $\pm\tfrac12$.
3. Away from M, split the kinetic energy into a part common to all four waves and a part linear in $\mathbf q$. Let the linear part act on the vectors of hint 2.
4. If the linear part has no matrix element inside the degenerate pair, eliminate the other two amplitudes from the eigenvalue equations.

## Solution

### (a) Levels at M

Number the corners, in units of $\kappa$, as $1=(+,+)$, $2=(-,+)$, $3=(-,-)$, $4=(+,-)$. Each has the kinetic energy

$$E_0=\frac{\hbar^2(2\kappa^2)}{2m}=\frac{\hbar^2\kappa^2}{m}.$$

Since $2\cos(2\pi x/a)=e^{2\pi ix/a}+e^{-2\pi ix/a}$, the first part of $V$ joins waves that differ by $2\kappa$ in one component, with strength $V_{10}$. These are neighbouring corners. The product of cosines contains four exponentials, each with coefficient $V_{11}$, and joins opposite corners. Measured from $E_0$, the Hamiltonian is

$$U=\begin{pmatrix}0&V_{10}&V_{11}&V_{10}\\V_{10}&0&V_{10}&V_{11}\\V_{11}&V_{10}&0&V_{10}\\V_{10}&V_{11}&V_{10}&0\end{pmatrix}.$$

Take the orthonormal vectors

$$s=\tfrac12(1,1,1,1),\quad d=\tfrac12(1,-1,1,-1),$$
$$p_x=\tfrac12(1,-1,-1,1),\quad p_y=\tfrac12(1,1,-1,-1).$$

The first row of $U$ acting on them gives

- $s$: $\tfrac12(V_{10}+V_{11}+V_{10})$
- $d$: $\tfrac12(-V_{10}+V_{11}-V_{10})$
- $p_x$: $\tfrac12(-V_{10}-V_{11}+V_{10})$
- $p_y$: $\tfrac12(V_{10}-V_{11}-V_{10})$

Each first component was $\tfrac12$, and the other rows repeat the same factor. For instance, the second row on $p_x$ gives $\tfrac12(V_{10}-V_{10}+V_{11})=-V_{11}\times(-\tfrac12)$. All four are therefore eigenvectors, with

$$\varepsilon_s=V_{11}+2V_{10},\qquad \varepsilon_d=V_{11}-2V_{10},\qquad \varepsilon_{p_x}=\varepsilon_{p_y}=-V_{11}.$$

The sum is zero, as the trace of $U$ requires. The names describe the waves: $p_x$ is odd in $x$ and even in $y$, and $p_y$ the reverse. Their opposite mirror parities forbid mixing, and a rotation by 90° turns one into the other, so their energies are equal. This argument does not depend on keeping four waves.

### (b) Splitting near M

At corner $\kappa(\sigma_x,\sigma_y)$, with $\sigma_x,\sigma_y=\pm1$, the kinetic energy is

$$\frac{\hbar^2}{2m}\left[(\kappa\sigma_x+q_x)^2+(\kappa\sigma_y+q_y)^2\right]=E_0+\frac{\hbar^2q^2}{2m}+\alpha(q_x\sigma_x+q_y\sigma_y),\qquad \alpha=\frac{\hbar^2\kappa}{m}.$$

The last term is a diagonal matrix $W=\alpha(q_xS_x+q_yS_y)$, where $S_x=\mathrm{diag}(1,-1,-1,1)$ and $S_y=\mathrm{diag}(1,1,-1,-1)$. Multiplying component by component,

$$S_xp_x=s,\qquad S_yp_y=s,\qquad S_xp_y=d,\qquad S_yp_x=d.$$

$W$ takes the doublet entirely out of itself, so there is no splitting linear in $q$. Because $S_x^2=S_y^2=1$, $W$ likewise takes $s$ and $d$ into the doublet, and does not couple $s$ to $d$.

Let $\varepsilon=E-E_0-\hbar^2q^2/2m$, and let $c_s,c_d,c_x,c_y$ be the amplitudes on $s,d,p_x,p_y$. The eigenvalue equations are

$$(\varepsilon-\varepsilon_s)c_s=\alpha(q_xc_x+q_yc_y),\qquad(\varepsilon-\varepsilon_d)c_d=\alpha(q_yc_x+q_xc_y),$$
$$(\varepsilon+V_{11})c_x=\alpha(q_xc_s+q_yc_d),\qquad(\varepsilon+V_{11})c_y=\alpha(q_yc_s+q_xc_d).$$

Solve the first line for $c_s$ and $c_d$ and insert them in the second. For the doublet, $\varepsilon+V_{11}$ is then of order $q^2$. In the denominators we may put $\varepsilon=-V_{11}$, since the correction multiplies terms already of order $q^2$ and so enters at order $q^4$. The denominators become

$$\Delta_s=-V_{11}-\varepsilon_s=-2(V_{10}+V_{11}),\qquad\Delta_d=-V_{11}-\varepsilon_d=2(V_{10}-V_{11}),$$

and $\varepsilon+V_{11}$ is an eigenvalue of

$$\alpha^2\begin{pmatrix}q_x^2/\Delta_s+q_y^2/\Delta_d&q_xq_yA\\q_xq_yA&q_y^2/\Delta_s+q_x^2/\Delta_d\end{pmatrix},\qquad A=\frac1{\Delta_s}+\frac1{\Delta_d}.$$

With $D=V_{10}^2-V_{11}^2$ and $B=1/\Delta_s-1/\Delta_d$,

$$A=\frac{-(V_{10}-V_{11})+(V_{10}+V_{11})}{2D}=\frac{V_{11}}{D},\qquad B=\frac{-(V_{10}-V_{11})-(V_{10}+V_{11})}{2D}=-\frac{V_{10}}{D}.$$

Put $\mathbf q=q(\cos\theta,\sin\theta)$. Half the trace of the matrix is $\tfrac12\alpha^2q^2A$, half the difference of its diagonal elements is $\tfrac12\alpha^2q^2B\cos2\theta$, and the off-diagonal element is $\tfrac12\alpha^2q^2A\sin2\theta$. The eigenvalues are therefore

$$\tfrac12\alpha^2q^2\left[A\pm\sqrt{B^2\cos^22\theta+A^2\sin^22\theta}\right].$$

Since $\alpha^2=E_0\hbar^2/m$, restoring the common energy gives

$$E_\pm=E_0-V_{11}+\frac{\hbar^2q^2}{2m}\,c_\pm(\theta)+O(q^4),$$
$$c_\pm=1+\frac{E_0}{D}\left[V_{11}\pm\sqrt{V_{10}^2\cos^22\theta+V_{11}^2\sin^22\theta}\right].$$

For $D<0$ the label $+$ belongs to the lower band.

This is a quadratic band touching. It is isolated when the root vanishes in no direction, which requires $V_{10}\ne0$ and $V_{11}\ne0$. If $V_{11}=0$, the potential is a function of $x$ plus a function of $y$. Each energy is then the sum of a one-dimensional band energy at $q_x$ and one at $q_y$. The doublet takes the lower band in one direction and the upper band in the other. The two choices give equal sums when $|q_x|=|q_y|$, so the degeneracy continues along the diagonals. If $V_{10}=0$, corners 1 and 3 decouple from 2 and 4. The two pairs have $\varepsilon=\pm\sqrt{V_{11}^2+\alpha^2(q_x\pm q_y)^2}$, with the inner sign labelling the pair, and coincide along the axes. The expansion also needs $|V_{10}|\ne|V_{11}|$ and $\alpha q\ll|\Delta_s|,|\Delta_d|$.

The eigenvectors carry a further mark of the touching. The traceless part of the matrix is set by the vector $(B\cos2\theta,A\sin2\theta)$, which circles the origin twice as $\theta$ runs once around M. The real eigenvector in the $(p_x,p_y)$ plane turns through half that angle, hence one full turn, in the sense of $AB$, that is $-\mathrm{sign}(V_{10}V_{11})$. At a linear crossing, where the corresponding vector circles once, it makes half a turn.

### (c) Sense of the curvature

On a diagonal, $\sin^22\theta=1$ and the two factors are $1$ and $1+2E_0V_{11}/D$. The first is exact within four waves. For $q_x=q_y$ the linear terms of corners 2 and 4 vanish, and $(0,1,0,-1)/\sqrt2$ decouples from corners 1 and 3, leaving the energy $E_0-V_{11}+\hbar^2q^2/2m$ at any $q$.

Let $|V_{10}|>|V_{11}|$, so that $D>0$ and the root is at least $|V_{11}|$.

- For $V_{11}<0$, $c_+\ge1$ and $c_-\le1-2E_0|V_{11}|/D$. The bands curve oppositely in every direction if $2E_0|V_{11}|>D$.
- For $V_{11}>0$, both bands curve upward on the diagonals. On the axes $c_-=1-E_0/(|V_{10}|+V_{11})$, which is negative for a weak potential, so the lower band has a saddle at M.

For $|V_{10}|<|V_{11}|$, $D<0$ and the root is at most $|V_{11}|$. With $V_{11}<0$ both factors are then at least 1, and both bands curve upward. With $V_{11}>0$ and a weak potential the lower band curves downward in every direction, while the upper band has $c=1$ on the diagonals and $1-E_0/(|V_{10}|+V_{11})<0$ on the axes, a saddle.

The sign of $V_{11}$ is physical. Moving the origin by $(a/2,a/2)$ reverses $V_{10}$ but leaves $V_{11}$ unchanged.

### (d) The GaAs example

The negative coefficients describe attractive dots centred on the lattice points. The potential runs from $-3.2$ meV at a dot to $1.6$ meV at the cell corner, a range comparable with $E_0$; it is weak in the sense that each coefficient is small compared with $E_0$. With $\hbar^2/m=1137$ meV nm² and $\kappa=0.0628$ nm⁻¹, $E_0=4.49$ meV and $\alpha=71.5$ meV nm. From $E_0$, the levels are

$$\varepsilon_s=-0.2-1.2=-1.4,\qquad\varepsilon_{p}=0.2,\qquad\varepsilon_d=-0.2+1.2=1.0\ \text{meV}.$$

Here $D=0.36-0.04=0.32$ meV² and $E_0/D=14.03$ meV⁻¹, so

- on the axes, $c=1+14.03(-0.2\pm0.6)=6.61$ and $-10.2$, or masses of $0.0101\,m_e$ and $-0.0066\,m_e$;
- on the diagonals, $c=1+14.03(-0.2\pm0.2)=1$ and $-4.61$, or masses of $0.067\,m_e$ and $-0.0145\,m_e$.

The bands curve oppositely in every direction, since $2E_0|V_{11}|=1.80$ meV² exceeds $D$. The small masses come from level spacings of 1.6 and 0.8 meV, small compared with $E_0$. On an axis the splitting is $9575\,q^2$ meV, with $q$ in nm⁻¹. The four-wave splitting falls 10% below this law at $q=0.0046$ nm⁻¹, which is 7% of $\kappa$.

**More plane waves.** The state $p_x$ couples to the four waves $\kappa(\pm3,\pm1)$ with magnitude $|V_{10}+V_{11}|/2$ and to the four waves $\kappa(\pm1,\pm3)$ with $|V_{10}-V_{11}|/2$, all lying $4E_0$ higher. It couples to $\kappa(\pm3,\pm3)$ with $|V_{11}|/2$, at $8E_0$ higher. Second-order perturbation theory gives

$$\delta\varepsilon_p=-\frac{V_{10}^2+V_{11}^2}{2E_0}-\frac{V_{11}^2}{8E_0}=-0.046\ \text{meV}.$$

Diagonalization with 64 waves gives $-0.048$ meV and keeps the doublet. The axis factors become 6.57 and $-9.86$, so the four-wave curvatures are good to about 4% there; the negative diagonal factor changes from $-4.61$ to $-4.29$, by 7%. (These are the limits $q\to0$; the output below, taken at $q=0.0004$ nm⁻¹, shows $-9.85$ and $-4.28$.) In the same calculation the second band reaches 8.6 meV at the zone centre, above the touching at 4.6 meV. The bands overlap in energy, and the system is not a semimetal with its Fermi surface reduced to M.

**The real device.** The parameters are rough values for a lateral superlattice, with a short period. Doubling $a$ would divide $E_0$ by four, to 1.1 meV, and the same potential would no longer be weak. The free-electron Fermi level lies at $E_0$ for a density $mE_0/\pi\hbar^2=\pi/a^2=1.26\times10^{11}$ cm⁻², counting both spins. Of the neglected effects estimated here, disorder matters most. For a mobility of $10^6$ cm²/Vs and a quantum lifetime ten times shorter than the transport lifetime, both rough, the level width is 0.17 meV. The axis splitting reaches this width only at $q=0.0045$ nm⁻¹, almost at the edge of the quadratic range, so the touching would be largely blurred. Thermal energy at 0.3 K is smaller, 0.026 meV. Linear Dresselhaus coupling of a rough 0.5 meV nm, proportional to the wave vector, has no matrix element inside the doublet at M, for the same reason as $W$; diagonalization with spin separates the levels by 0.004 meV at M itself, but the two middle bands approach each other again, to less than 0.0001 meV, in some directions near $q\approx0.0005$ nm⁻¹. Away from M the spin splitting is larger, but within the quadratic range it stays below the level width from disorder. Nonparabolicity is of relative order $E_0/E_{\text{gap}}=0.3\%$. The interaction parameter $r_s=1.6$ is not small, so $V_{10}$ and $V_{11}$ must be read as effective, screened coefficients; corrections beyond that are not estimated here.

## Variation 1: equal coefficients

*What happens if $V_{10}=V_{11}=V\neq0$?*

Now $\varepsilon_d=V-2V=-V$, and $d$ joins the doublet, while $s$ lies at $3V$. Within $(p_x,p_y,d)$ the linear term is

$$W=\alpha\begin{pmatrix}0&0&q_y\\0&0&q_x\\q_y&q_x&0\end{pmatrix},$$

whose characteristic equation is $\lambda(\lambda^2-\alpha^2q^2)=0$. To first order the levels are $-V$ and $-V\pm\alpha q$: a cone with a third band through its apex, valid for $\alpha q\ll4|V|$. For $V_{10}=-V_{11}$, $s$ takes the place of $d$ and the spectrum has the same form. Unlike the doublet, this triple point is accidental: no symmetry ties $d$ or $s$ to $p_x,p_y$. The higher waves shift the third level less than the doublet and leave it about $V^2/E_0$ higher (0.009 meV for $V=-0.2$ meV), so beyond four waves the cone at exactly equal coefficients appears only for $\alpha q\gg V^2/E_0$.

## Variation 2: a potential that differs along x and y

*Keep the square period, but let the coefficient along $y$ be $V_{01}\ne V_{10}$. Does the touching survive?*

Corners 1 and 2 differ along $x$, corners 1 and 4 along $y$. The first row of $U$ becomes $(0,V_{10},V_{11},V_{01})$, and

$$\varepsilon_{p_x}=-V_{11}-(V_{10}-V_{01}),\qquad\varepsilon_{p_y}=-V_{11}+(V_{10}-V_{01}).$$

The doublet splits by $2|V_{10}-V_{01}|$. A mismatch of 5%, $V_{10}=-0.615$ and $V_{01}=-0.585$ meV, gives 0.06 meV.

The bands still meet, but away from M. For a small mismatch $\delta=V_{10}-V_{01}$, the traceless part of the doublet matrix has diagonal element $\tfrac12\alpha^2q^2B\cos2\theta-\delta$ and off-diagonal element $\tfrac12\alpha^2q^2A\sin2\theta$. Both vanish at two opposite points on one axis, where $\alpha^2q^2|B|=2|\delta|$. In the example $B>0$ and $\delta<0$, so $\cos2\theta=-1$ and the points lie on the $q_y$ axis, at $q\approx\sqrt{0.06/9575}=0.0025$ nm⁻¹. Near each point both elements vary linearly with displacement, one along the axis and the other across it. The quadratic touching has separated into two linear crossings. Without a magnetic field or spin-orbit coupling, what holds it together at M is the fourfold rotation. A mirror that exchanges $x$ and $y$ is not enough: if the coefficient joining corners 1 and 3 differs from the one joining 2 and 4, that mirror remains, but $p_x+p_y$ and $p_x-p_y$ have different energies, each equal to minus its own coefficient.

The computed values are collected in the numerical output below.

## Calculated quantities

```
period a = 50 nm; mass = 0.067 m_e
V10 = -0.60 meV; V11 = -0.20 meV
hbar^2/m = 1137.3 meV nm^2
kappa = 0.06283 1/nm; alpha = 71.46 meV nm
E0 = 4.490 meV
four-wave levels from E0 (meV): [-1.4  0.2  0.2  1. ]
Delta_s = 1.60 meV; Delta_d = -0.80 meV
curvature factors c, axis (lower, upper): [-10.22   6.61]
curvature factors c, diagonal: [-4.61  1.  ]
masses, axis (m_e): [-0.00655  0.01013]
masses, diagonal (m_e): [-0.01453  0.067  ]
axis splitting / q^2 = 9575 meV nm^2
axis splitting at q = 0.001 1/nm: 0.00952 meV
axis splitting at q = 0.002 1/nm: 0.03743 meV
quadratic law 10% too large at q = 0.00464 1/nm
that q over kappa = 0.074
turns of doublet vector around M = -1.000
density for free Fermi level at E0 = 1.257e+11 1/cm^2
64-wave levels from E0 (meV): [-1.4705  0.152   0.152   0.9801]
doublet shift, 64 waves = -0.0480 meV
doublet shift, second order = -0.0457 meV
64-wave c, axis: [-9.85  6.57]
64-wave c, diagonal: [-4.28  1.  ]
64-wave touching energy = 4.642 meV
64-wave band 2 at zone centre = 8.588 meV
V10, V01 with 5% mismatch = -0.615, -0.585 meV
doublet gap from mismatch = 0.0600 meV
spin-orbit beta = 0.50 meV nm (rough)
spin-orbit gap at M = 0.00369 meV
spin-orbit gap, second order = 0.00370 meV
free-wave spin splitting scale = 0.0889 meV
mobility = 1.0e+06 cm2/Vs; lifetime ratio = 10 (rough)
transport lifetime = 38.1 ps
level width hbar/tau_q = 0.173 meV
axis splitting equals width at q = 0.00446 1/nm
kT at 0.3 K = 0.0259 meV
GaAs gap = 1520 meV (rough); E0/gap = 0.0030
relative permittivity = 12.9 (rough)
effective Bohr radius = 10.19 nm; r_s = 1.56
```
